# Choosing the periodic-image setting for strained step trains

## What dimensions and symmetry fix

Parallel surface steps repeat with period \(L\). One step at signed distance \(x\) from another feels that step and all its images at \(x+nL\). If the pair force varies as \(x^{-p}\), the image sum has dimension length\(^{-p}\), and \(x\) and \(L\) are the only lengths in it. Therefore

\[
\sum_n\frac1{(x+nL)^p}=\frac1{L^p}\,g_p\!\left(\frac xL\right).
\]

For \(p=1\) and \(p=3\), \(g_p\) is odd, has period one, and diverges as \((x/L)^{-p}\) near zero. Functions with these properties are \(\pi\cot y\) and \(\pi^3\cot y\csc^2y\), with \(y=\pi x/L\) in radians. The prefactors \(\pi/L\) and \((\pi/L)^3\) belong to the answer. They differ between the two forces, so dropping them changes the balance of attraction and repulsion by \((L/\pi)^2\) as well as the overall scale.

The setting discussed here is the treatment of periodic images: an explicit sum up to a cutoff, or a periodic kernel with the mean component handled separately. Charges in a periodic slab calculation of electronic structure pose a similar problem. A sheet charge \(\rho_k\cos kx\) has in-plane potential \(\rho_k\cos kx/(2\varepsilon_0k)\), and the elastic response below has the same \(1/k\) form. Lines of charge and lines of force thus share one image problem, although like charges repel and like steps in a stressed film attract.

## The two sums

The inverse-distance sum converges only conditionally. Take it symmetrically:

\[
S(x)=\lim_{M\to\infty}\sum_{n=-M}^{M}\frac1{x+nL}
=\frac1x+\sum_{n\ge1}\frac{2x}{x^2-n^2L^2}.
\]

Shifting \(x\) by \(L\) removes one end term and adds another. Both vanish as \(M\to\infty\), so \(S\) is periodic.

Let \(D(x)=S(x)-(\pi/L)\cot(\pi x/L)\) for complex \(x=s+it\). Both parts have simple poles of residue one at every \(nL\), so \(D\) has no poles. By periodicity, take \(|s|\le L/2\). Then

\[
|x^2-n^2L^2|\ge n^2L^2-s^2+t^2\ge\tfrac34n^2L^2+t^2,
\]

and comparing the sum with an integral bounds it by \(2\pi|x|/(\sqrt3L|t|)\), which stays finite as \(|t|\to\infty\). The cotangent is bounded there too. A bounded function without poles is constant, and \(D\) is odd, so \(D=0\):

\[
S(x)=\frac{\pi}{L}\cot y .
\]

Now differentiate twice. Each term gives \(2/(x+nL)^3\). On the right, the first derivative is \(-(\pi/L)^2\csc^2y\) and the second is \(2(\pi/L)^3\cot y\csc^2y\). Hence

\[
\sum_n\frac1{(x+nL)^3}=\left(\frac{\pi}{L}\right)^3\cot y\,\csc^2y .
\]

This sum converges absolutely, so its order does not matter. The order of the first does: a window from \(-M\) to \(rM\) adds \(\sum_{n=M+1}^{rM}1/(nL)\to(\ln r)/L\). Elasticity must decide which value is physical.

## Why elasticity selects the symmetric value

Take an isotropic half-space \(z>0\) in plane strain, with Young modulus \(E\) and Poisson ratio \(\nu\), under a tangential surface load \(\tau\cos kx\). The Airy function

\[
\phi=\frac{\tau}{k}\,z\,e^{-kz}\sin kx
\]

satisfies the biharmonic equation, because \(\nabla^2\phi=-2\tau e^{-kz}\sin kx\) is harmonic. At \(z=0\), \(\sigma_{zz}=\phi_{xx}=0\). The outward normal is \(-z\), so the applied traction is \(-\sigma_{xz}=\phi_{xz}=\tau\cos kx\), as required. Also \(\sigma_{xx}=\phi_{zz}=-2\tau\sin kx\). The surface strain is \((1-\nu^2)\sigma_{xx}/E\), and integrating it gives

\[
u=\frac{2(1-\nu^2)}{Ek}\,\tau\cos kx .
\]

A line force \(F\) repeated with period \(L\) is the load \((F/L)[1+2\sum_{m\ge1}\cos k_mx]\), with \(k_m=2\pi m/L\). The mean load produces uniform shear. It gives no lateral surface strain, hence no force that depends on step positions. The other modes give

\[
u=CF\sum_{m\ge1}\frac{\cos2my}{m}=-CF\ln|2\sin y|,\qquad C=\frac{2(1-\nu^2)}{\pi E}.
\]

The last equality is the real part of \(-\ln(1-e^{2iy})=\sum_m e^{2imy}/m\), since \(|1-e^{2iy}|=2|\sin y|\). The gradient of \(u\) is \(-CF(\pi/L)\cot y\), which is the symmetric sum. For \(L\to\infty\), \(u\) becomes \(-CF\ln|x|\) plus a term that grows as \(\ln L\) but does not depend on \(x\), and so exerts no force.

## From line forces to step forces

A film layer of height \(h\) carrying stress \(\sigma\) ends at a step. The force per length that it carried, \(F=\sigma h\), passes to the solid as a line force. With fixed loads, the elastic energy \(\frac12\sum Fu\) plus the load potential \(-\sum Fu\) is \(-\frac12\sum Fu\). Each pair enters twice, so its energy is \(CF^2\ln|2\sin y|\). Like steps attract, with strength \(\alpha_1=C(\sigma h)^2\), whether the film is compressed or stretched.

A step also carries a force pair, \(+p\) and \(-p\) a small distance \(s\) apart. Two such pairs interact through

\[
Cp^2[2\ln x-\ln(x+s)-\ln(x-s)]\simeq\frac{C(ps)^2}{x^2}.
\]

This is a repulsion \(A/x^2\), and its force is \(\alpha_2/x^3\) with \(\alpha_2=2A\). The two cross terms between line force and force pair are \(\pm CFp[\ln(x+s/2)-\ln(x-s/2)]\) and cancel for identical steps. For unlike steps they remain, unless \(F\) and \(p\) are in the same ratio on both, and need the kernel \((\pi/L)^2\csc^2y\), found above as minus the first derivative of the cotangent sum.

The force per length on step \(i\) is

\[
f_i=\sum_{j\ne i}\left[-\alpha_1\frac{\pi}{L}\cot y_{ij}
+\alpha_2\left(\frac{\pi}{L}\right)^3\cot y_{ij}\csc^2y_{ij}\right],
\]

with \(y_{ij}=\pi(x_i-x_j)/L\). It equals \(-\partial U/\partial x_i\), where

\[
U=\sum_{i<j}\left[\alpha_1\ln|2\sin y_{ij}|+\frac{\alpha_2}{2}\left(\frac{\pi}{L}\right)^2\csc^2y_{ij}\right].
\]

A step and its own images exert no net force. Their energy is constant at fixed \(L\) and is left out, so \(U\) must not be used to compare different periods.

In code, form all differences, set the diagonal to \(y=\pi/2\), where the cotangent vanishes, and sum the two kernels. The cost is of order \(N^2\) for \(N\) steps, with no image count to converge.

## What an image cutoff does

Keep images with \(|n|\le M\). The omitted inverse-distance terms are

\[
\sum_{n>M}\frac{2x}{x^2-n^2L^2}\simeq-\frac{2x}{L^2}\sum_{n>M}\frac1{n^2}\simeq-\frac{2x}{L^2(M+\frac12)},
\]

where the midpoint rule replaced the last sum by an integral from \(M+\frac12\). For \(x>0\) these terms are negative, so the truncated sum is too large by \(2x/[L^2(M+\frac12)]\). For the cubic sum, each omitted pair of terms is about \(-6x/(nL)^4\), and the excess is \(2x/[L^4(M+\frac12)^3]\).

Multiply the first error by \(-\alpha_1\) and sum over the train. With mean position \(\bar x\), the false force is

\[
\delta f_i=-\frac{2\alpha_1N(x_i-\bar x)}{L^2(M+\frac12)} .
\]

The cutoff acts as a spring pulling every step toward the mean position \(\bar x\). In a uniform train of spacing \(l=L/N\), the edge steps have \(|x_i-\bar x|=(L-l)/2\), so the false force there is \((1-1/N)/(M+\frac12)\) times \(\alpha_1/l\). A larger cell does not reduce this ratio. Bringing it to one per cent takes about 100 images on each side, and one part in a million takes about a million.

Wrapping all differences into \(|x|\le L/2\) removes the spring from a uniform train, apart from a partner at exactly half a period. It leaves a jump of \(2/[L(M+\frac12)]\) in the inverse-distance kernel whenever a pair separation crosses \(L/2\). The cotangent has no such jump.

## Step motion

Let the surface descend toward \(+x\), so that added atoms move a step forward, and let \(a\) be the area per atom in a step layer. Advancing unit length of step by \(\delta x\) adds \(\delta x/a\) atoms and changes the energy by \(-f_i\delta x\). The chemical potential is therefore \(\mu_i=-af_i\), and for \(|\mu_i|\ll kT\) the equilibrium adatom density is \(c_i=c_0(1+\mu_i/kT)\).

Assume no deposition, fast terrace diffusion, and equal exchange coefficients \(\kappa\) on both sides of a step. Balance on the terrace between steps \(i\) and \(i+1\) sets its density to \((c_i+c_{i+1})/2\). Adding the gains of step \(i\) from its two terraces gives

\[
\dot x_i=\frac{a\kappa}{2}(c_{i+1}+c_{i-1}-2c_i)
=-B(f_{i+1}-2f_i+f_{i-1}),\quad B=\frac{a^2\kappa c_0}{2kT}.
\]

The indices close around the period. The sum of positions is conserved, and summation by parts gives \(\dot U=-\sum f_i\dot x_i=-B\sum(f_{i+1}-f_i)^2\le0\). In the limit of many images, a lopsided window adds the same force to every step, so it drops out of this motion. The false spring of a finite window does not: its force jumps where the period closes. For a symmetric window, that jump gives the two edge steps of a uniform train an inward speed \(2B\alpha_1/[l(M+\frac12)]\).

## Which trains bunch

Displace a uniform train by \(u_j=\epsilon e^{iqj}\). The derivative of the pair force is \(\alpha_1/x^2-3\alpha_2/x^4\), so \(\delta f_j=\Lambda u_j\) with

\[
\Lambda=2\sum_{m\ge1}\left(\frac{\alpha_1}{m^2l^2}-\frac{3\alpha_2}{m^4l^4}\right)(1-\cos qm).
\]

The imaginary part of the logarithmic series used earlier is \(\sum\sin(qm)/m=(\pi-q)/2\) for \(0<q<2\pi\). Integrating from zero gives

\[
\sum_{m\ge1}\frac{1-\cos qm}{m^2}=\frac s4,\qquad s=q(2\pi-q).
\]

Averaged over \(q\), this says \(\sum1/m^2=\pi^2/6\). The sum with \(m^4\) therefore has second derivative \(\pi^2/6-s/4\). It and its slope vanish at \(q=0\), so two integrations give \(\pi^2q^2/12-\pi q^3/12+q^4/48=s^2/48\). Thus

\[
\Lambda=\frac{\alpha_1s}{2l^2}-\frac{\alpha_2s^2}{8l^4}.
\]

The second difference multiplies the mode by \(-2(1-\cos q)\), so the growth rate is \(2B(1-\cos q)\Lambda\). A mode grows when \(s<4l^2/x_0^2\), where \(x_0=\sqrt{\alpha_2/\alpha_1}\) is the separation at which two isolated steps balance. Sufficiently long waves satisfy this at any spacing. Pairing, \(q=\pi\), has the largest \(s=\pi^2\) and grows only for \(l>\pi x_0/2\).

## How long the period must be

The closed kernels remove the cutoff error. They keep the real interaction with the images, which matters if the aim is an isolated bunch. Two steps per period show its size. Setting the force to zero gives either equal spacing, \(\cot y=0\), or

\[
\sin\frac{\pi d}{L}=\frac{\pi x_0}{L}.
\]

The second solution is distinct from equal spacing when \(L>\pi x_0\). With \(L=2l\) this is the pairing threshold again. For large \(L\), \(d\simeq x_0[1+(\pi x_0/L)^2/6]\), so an isolated pair is reproduced to one per cent when \(L\) exceeds about \(13x_0\). A bunch of many steps needs its own comparison at two periods.

## A compressed SiGe film

Take round values in the regime of a Si film with about one quarter Ge on vicinal Si(001): \(E=130\) GPa, \(\nu=0.28\), misfit 0.010, double-height steps with \(h=0.27\) nm, and twelve steps 8 nm apart, so \(L=96\) nm. The strength \(A=0.05\) eV nm and the exchange rate \(\kappa c_0=1000\) nm\(^{-1}\)s\(^{-1}\) are chosen.

The stress magnitude is \(130\times0.010/0.72=1.81\) GPa, or 11.27 eV/nm³. Then \(\sigma h=3.043\) eV/nm², and with \(C=7.231\times10^{-4}\) nm³/eV,

\[
\alpha_1=7.231\times10^{-4}\times3.043^2=0.00669\ \text{eV/nm}.
\]

With \(\alpha_2=0.10\) eV nm, \(x_0=3.86\) nm and the pairing threshold is 6.07 nm. At 900 K, \(kT=0.0776\) eV. An atomic volume of 0.020 nm³ gives \(a=0.0741\) nm² and \(B=35.4\) nm³/(eV s).

For neighbours 8 nm apart, \(y=\pi/12\). The images change the inverse distance from 0.1250 to 0.1221 nm\(^{-1}\), but the inverse cube by only 0.03 per cent. At this separation the attraction needs the periodic sum far more than the repulsion does. For a pair near opposite ends of the cell, both forces need at least the nearest image.

At \(q=\pi\), \(\Lambda=(5.16-2.97)\times10^{-4}=2.19\times10^{-4}\) eV/nm³, and \(4B\Lambda=0.031\) s\(^{-1}\). This is the fastest of the six wavelengths that fit the cell; the longest grows at 0.0012 s\(^{-1}\). With the spacing reduced to 5 nm and all else fixed, pairing decays at 0.089 s\(^{-1}\). Two steps in a 16 nm period settle 4.39 nm apart, 14 per cent beyond \(x_0\).

The twelve-step equations were integrated with LSODA, an adaptive solver that handles stiff equations, from displacements \(0.05\cos(i^2)\) nm, \(i=0,\ldots,11\), with the argument in radians. At 300 s, five terraces are wider than 8 nm; at 1000 s, two. At \(10^4\) s all steps form one bunch, with terraces of 1.75 to 2.42 nm inside it and one terrace of 74 nm outside. The inner terraces are narrower than \(x_0\) because every step on one side of a gap attracts every step on the other, while the repulsion comes mostly from near neighbours. For equal terraces \(l\), a gap deep in the bunch is straddled by \(m\) pairs at separation \(ml\). Together they attract with \(\alpha_1/l\) for every such \(m\), but repel with only \(\alpha_2/(m^2l^3)\). One bunch per 96 nm is the most coarsening this cell allows, so it does not predict a natural bunch spacing. The widths also depend on the period: the same twelve steps are about 1.3 per cent closer in a 192 nm period, and 1.72 to 2.38 nm apart in a 960 nm period.

Now start from a perfectly uniform train. The closed kernels leave it at rest, apart from rounding errors. The instability amplifies these too, and in double precision they typically reach 0.1 nm after one to three thousand seconds. The time depends on the solver and its tolerance, and an implicit solver with a loose tolerance can take steps long enough to hide the growth for more than 6000 s. Ten images on each side give an edge force of \(7.3\times10^{-5}\) eV/nm², 9 per cent of \(\alpha_1/l\). The initial edge speed is \(2\times35.4\times8.37\times10^{-4}/10.5=0.0056\) nm/s. After 100 s the terrace joining neighbouring cells is 12.4 nm wide and those beside it are 5.1 nm. The cutoff supplies the disturbance and the genuine instability enlarges it, so the result can pass for physical bunching.

## Beside the real material

An 8 nm terrace with 0.27 nm steps is a miscut of about 1.9°. Real Si(001) near this miscut can also carry single-height steps, whose alternating terrace stresses break the assumption of identical steps; that case needs a different force law. Silicon is also anisotropic. A rough modulus of 170 GPa along [110], at fixed stress, lowers \(\alpha_1\) by a little under a quarter and raises the pairing threshold to about 6.9 nm. The stress is a round value too: elastic constants and lattice parameter interpolated for the alloy give about 1.6 GPa, which together with the anisotropy puts the threshold near 7.7 nm. Raising the Ge fraction from 0.25 to 0.27 increases \(\alpha_1\) by 17 per cent, so a small error in composition has an effect of similar order. The threshold scales as \(\sqrt A\) and the times scale inversely with the exchange rate. Since both inputs are chosen, the times are not forecasts.

Thermal wandering adds repulsion. Non-crossing steps of stiffness \(\tilde\beta\) behave as free fermions with free energy \(\pi^2(kT)^2/(6\tilde\beta l^2)\) per step length. A repulsion \(A/x^2\) gives \(\pi^2A/(6l^2)\), so wandering alone corresponds to \(A_w=(kT)^2/\tilde\beta\), or 0.006 eV nm for a rough \(\tilde\beta=1\) eV/nm. The two repulsions do not simply add, because the repulsion also confines the wandering steps. The known exact ground state for fermions with an inverse-square repulsion gives the effective strength

\[
A_{\rm eff}=\frac{A_w}{4}\left[1+\sqrt{1+\frac{4A}{A_w}}\right]^2 .
\]

Here it is 0.071 eV nm, 41 per cent above the chosen \(A\). Used in place of \(A\) in the straight-step formula, it would raise the pairing threshold from 6.1 to about 7.2 nm. Combined with the anisotropy, the threshold reaches about 8.2 nm, beyond the 8 nm spacing, and wandering alone carries it past 8 nm if \(\tilde\beta\) is below about 0.4 eV/nm. Pairing at this spacing is therefore not assured, although longer waves still grow. This is only a rough guide, because the effective strength describes a uniform train without attraction. Wandering also blurs the pairing itself: with these values, the separation of two wandering steps in a 16 nm period spreads by about 2.4 nm and still peaks at equal spacing. The pairing found above for straight steps need not be visible at 900 K. The final bunch is affected too. With \(A_{\rm eff}\) in place of \(A\), its inner terraces would be about 20 per cent wider, 2.1 to 2.9 nm, and for \(\tilde\beta=1\) eV/nm a harmonic estimate about the straight-step bunch gives each terrace a thermal spread of 0.5 to 0.8 nm. The widths quoted earlier are therefore those of the straight-step model, not predictions to three digits.

Finite diffusion \(D\) puts the resistances \(1/\kappa\), \(l/D\) and \(1/\kappa\) in series, multiplying the exchange by \(2/(2+\kappa l/D)\). For a chosen \(D/\kappa=100\) nm, the factor is 0.73 on the final wide terrace. Late coarsening is slowed, while the force-balanced state is unchanged.

The final bunch has a local slope of 0.15, where the flat-surface approximation is weaker than at the initial 0.03. The Matthews–Blakeslee estimate of the critical thickness \(t_c\) for 60° dislocations with Burgers vector \(b\) and misfit \(\epsilon_m\) is \(t_c=b(1-\nu/4)[\ln(t_c/b)+1]/[4\pi(1+\nu)\epsilon_m]\). With \(b\) about 0.38 nm it gives \(t_c\) near 9 nm. A 5 nm film lies below it, but one thicker than \(t_c\) may relax and lose part of the stress that drives bunching.

## Guidance

- Use the closed kernels, with both prefactors, whenever the attraction \(1/x\) is present. A cutoff is defensible for the cubic force alone, provided at least the nearest image on each side is kept; in the twelve-step uniform train this leaves a false edge force of about 0.2 per cent of \(\alpha_2/l^3\). That is harmless only in a stable train. In the unstable example it seeds bunching by itself: with the exact attraction, a uniform start is off by 0.5 nm at 200 s and by nearly 4 nm at 300 s.
- If a cutoff cannot be avoided, run a uniform train first. Under symmetric periodic forces its initial velocities must vanish to rounding error. Judge this at the start, since a long run of an unstable train amplifies the rounding itself. Passing is necessary but not sufficient: a cutoff with wrapped differences passes for an odd number of steps, and also for an even number if partners at exactly half a period are all wrapped to the same side, yet it still gives wrong forces in an uneven train.
- Converge the period separately when isolated bunches are wanted.
- Use these kernels for identical steps on a nearly flat surface. Unlike steps generally need the additional cross-term kernel \((\pi/L)^2\csc^2y\), and steep facets need a different elastic solution.
